# When CMOS Logic Survives Its First Gate-Oxide Breakdown

**Q:** An insulating gate is what makes a MOS transistor work. Once its oxide breaks down, current flows through the gate, so the transistor is ruined and the circuit containing it must fail. Why would anyone count on operation after the first breakdown?

**A:** Your argument has two steps. The first is sound: a conducting path changes the transistor's terminal currents. The second needs a calculation. A logic circuit fails when a voltage is read as the wrong bit, and the path must compete with the transistor that drives the damaged gate. We should find out which of them wins.

**Q:** Then give me a definite circuit.

**A:** Take a chain of static CMOS inverters with supply $V_{DD}$. The nMOS and pMOS are matched, with gain factor $k$, threshold magnitude $V_T<V_{DD}/2$ and output-conductance parameter $\lambda>0$. For gate-source voltage $V_G$ and drain-source voltage $V_D$, both taken as positive magnitudes,

$$I(V_G,V_D)=k\left[(V_G-V_T)v-\tfrac12v^2\right](1+\lambda V_D),$$

$$v=\min(V_D,\,V_G-V_T),$$

and $I=0$ for $V_G\le V_T$. If $v=V_D$ the transistor is in its triode region; otherwise it is saturated. The current never decreases when either voltage rises.

With input $x$ and output $y$, the pMOS supplies $I(V_{DD}-x,V_{DD}-y)$ and the nMOS removes $I(x,y)$. The settled output $y=f(x)$ makes them equal. Raising $y$ weakens the supply and strengthens the removal, so there is one solution. Raising $x$ does the same, so $f$ never increases with $x$.

Replacing $x,y$ by $V_{DD}-x,V_{DD}-y$ exchanges the two currents. Hence

$$f(V_{DD}-x)=V_{DD}-f(x).$$

Setting $x=V_{DD}/2$ gives $f(V_M)=V_M$ with $V_M=V_{DD}/2$, the switching voltage.

**Q:** Suppose the damaged node reaches a poor high level. Won't every later stage inherit the error?

**A:** Let that level be $a$, with $V_M<a<V_{DD}$, and put $b=V_{DD}-a$, so $b<a$. Feed $a$ to a healthy inverter and try $b$ as its output. The nMOS removes $I(a,b)$ and the pMOS supplies $I(b,a)$. I claim that $I(a,b)>I(b,a)$.

If $b\le V_T$, the pMOS is off and the nMOS is on, so the claim holds. If $b>V_T$, the pMOS is saturated, because $a>b-V_T$:

$$I(b,a)=\tfrac12k(b-V_T)^2(1+\lambda a).$$

Since $b+\lambda ab<a+\lambda ab$, we have $(1+\lambda a)/(1+\lambda b)<a/b$. Writing $I(a,b)=\tfrac12kS(1+\lambda b)$, it is enough to show $bS>a(b-V_T)^2$.

When the nMOS is saturated, $S=(a-V_T)^2$. From

$$b(a-V_T)-a(b-V_T)=V_T(a-b)>0$$

follows $(a-V_T)/(b-V_T)>a/b>1$. Its square exceeds $a/b$, as required.

When the nMOS is in triode, $S=2(a-V_T)b-b^2$ and $d=a-b>V_T$. Then

$$\begin{aligned}
bS-a(b-V_T)^2&=2ab^2-2V_Tb^2-b^3-ab^2+2abV_T-aV_T^2\\
&=db^2+2bdV_T-(b+d)V_T^2\\
&=d(b^2+2bV_T-V_T^2)-bV_T^2.
\end{aligned}$$

Because $b>V_T$, the parenthesis exceeds $b^2+bV_T$. Because $d>V_T$, the whole expression exceeds $V_Tb(b+V_T)-bV_T^2=V_Tb^2>0$. The claim is proved.

At the trial output $b$ the node is therefore still being discharged, so $f(a)<V_{DD}-a$. A second inverter gives

$$f(f(a))\ge f(V_{DD}-a)=V_{DD}-f(a)>a.$$

Each healthy pair raises the level. The rising sequence can stop only where a pair leaves the level unchanged, and above $V_M$ that happens only at $V_{DD}$. By symmetry, levels below $V_M$ move to ground. An altered level is thus repaired if it lies on the correct side of $V_M$. On the wrong side, the same mechanism turns it into a clean wrong bit.

**Q:** So everything depends on whether the damaged node gets past $V_M$. What decides that?

**A:** Put an ohmic path of resistance $R$ between gate and source of one nMOS. I assume that its channel is otherwise intact and that no other oxide is broken. If its gate should be low, there is no voltage across the path and no leakage. If its gate should be high, the preceding pMOS, whose own gate is at ground, must supply the leakage. The settled high level $V_H$ obeys

$$I(V_{DD},V_{DD}-V_H)=\frac{V_H}{R}.$$

As the node rises from ground, the available current falls and the leakage grows. The node passes $V_M$ if and only if the driver can still supply more than the leakage there:

$$\frac{V_M}{R}<I(V_{DD},V_M).$$

At this point the driver has $V_D=V_{DD}/2$, which is less than $V_{DD}-V_T$, so it is in triode:

$$\begin{aligned}
I(V_{DD},V_M)&=k\left[(V_{DD}-V_T)\frac{V_{DD}}2-\frac{V_{DD}^2}{8}\right]\left(1+\frac{\lambda V_{DD}}2\right)\\
&=k\frac{V_{DD}}2\left(\frac{3V_{DD}}4-V_T\right)\left(1+\frac{\lambda V_{DD}}2\right).
\end{aligned}$$

Dividing $V_M=V_{DD}/2$ by this current gives the smallest tolerable resistance:

$$R_c=\frac1{k\left(\frac34V_{DD}-V_T\right)\left(1+\frac12\lambda V_{DD}\right)}.$$

The chain keeps the correct settled bit for $R>R_c$ and loses it for $R<R_c$. A pMOS path from gate to supply is the mirror case: it loads a low node and has the same limit.

**Q:** Put in numbers. I suspect that a real breakdown path is far below that limit.

**A:** Take $V_{DD}=1.80$ V, $V_T=0.45$ V and $\lambda=0.10$ V$^{-1}$. The nMOS has mobility 300 cm$^2$/Vs, oxide capacitance 0.863 μF/cm$^2$, width 0.50 μm and length 0.18 μm, so

$$k=300\times0.863\times\frac{0.50}{0.18}\ \mu\mathrm{A/V^2}=0.719\ \mathrm{mA/V^2}.$$

The pMOS has one third of the mobility and three times the width. At $V_M=0.900$ V the driver supplies 0.635 mA, and

$$R_c=\frac{0.900\ \mathrm V}{0.635\ \mathrm{mA}}=1.42\ \mathrm{k\Omega}.$$

For the path I choose $h/(2e^2)=12.9$ kΩ, the resistance of one fully open, spin-degenerate conduction channel. It is a natural scale for a narrow path, but damage can grow beyond it. Here it is 9.1 times $R_c$.

The damaged node settles at 1.662 V, a drop of 138 mV. A voltage divider shows why the drop is small. Near the supply rail the driver acts as a resistor $r_{on}=1/[k(V_{DD}-V_T)]=1.03$ kΩ, which gives

$$V_{DD}\frac{r_{on}}{r_{on}+R}=1.80\times\frac{1.03}{1.03+12.91}=0.133\ \mathrm V.$$

The true drop is slightly larger because the term $-v^2/2$ weakens the driver, and the factor containing $\lambda$ does not fully compensate.

I tested the limit by integrating the voltages of all six nodes in a six-inverter chain until they settled. With $R=1.01R_c$ the last node came within 1% of $V_{DD}$ of its correct rail. With $R=0.99R_c$ it ended more than 95% of $V_{DD}$ away.

**Q:** How many stages does it take to remove the 138 mV error?

**A:** One, in this model. If $V_H\ge V_{DD}-V_T=1.35$ V, the victim's pMOS is off and its output settles at ground. To find the corresponding resistance, set the driver's $V_D=V_T$. It is in triode and supplies

$$k\left[(V_{DD}-V_T)V_T-\tfrac12V_T^2\right](1+\lambda V_T).$$

Dividing the node voltage $V_{DD}-V_T$ by this current gives

$$R_{\rm full}=\frac{V_{DD}-V_T}{kV_T(V_{DD}-\frac32V_T)(1+\lambda V_T)}=3.55\ \mathrm{k\Omega}.$$

Between 1.42 and 3.55 kΩ the bit survives, but the first restoring stage leaves a residual error for later stages to remove.

**Q:** Breakdown paths need not be ohmic. Can I just use the leakage measured at full supply voltage?

**A:** That measurement is not enough. For any leakage $I_{\rm leak}(V)$ that vanishes at zero and rises with voltage, the same crossing argument gives

$$I_{\rm leak}(V_M)<I(V_{DD},V_M).$$

The current at $V_M$ decides. Extrapolated to 1.8 V, the limiting ohmic path would carry $2\times0.635=1.27$ mA. A path with $I_{\rm leak}\propto V^4$ would carry $2^4\times0.635=10.2$ mA. The driver never has to supply either extrapolated current, because the node then sits near $V_M$. Two paths with equal leakage at full supply can therefore have opposite logical effects.

**Q:** You put the path at the source. What if it joins gate and drain, tying the inverter's input to its output?

**A:** Then both nodes move. Let the victim's input be $V_1$, which should be high, and its output $V_2$, which should be low. Current conservation gives

$$\begin{aligned}
\frac{V_1-V_2}{R}&=I(V_{DD},V_{DD}-V_1)\\
&=I(V_1,V_2)-I(V_{DD}-V_1,V_{DD}-V_2).
\end{aligned}$$

The first equality makes $V_2=V_1-RI(V_{DD},V_{DD}-V_1)$ an increasing function of $V_1$. The last expression then rises with $V_1$ while the driver current falls, so each $R$ has one settled state.

Later stages see $V_2$, so the limit is $V_2=V_M$. With $V_2$ fixed there, the two currents match at one value of $V_1$, which fixes one value of $R$. For very large $R$, $V_2$ is near ground. For $R=0$ the nodes coincide; at $V_M$ the victim would absorb no net current while the driver still supplied some, so the common voltage must lie above $V_M$. Hence the bit survives above the limiting resistance and is lost below it. Symmetry gives the same limit for the opposite bit.

In the example the limit is again 1.42 kΩ, with $V_1=1.394$ V. The equality comes from my choice of threshold. Write $u=V_{DD}-V_1=0.406$ V. Since $u<V_T$, the victim's pMOS is off; its nMOS is in triode. Thus

$$R_{gd}=\frac{V_M-u}{k\left[(V_{DD}-V_T-u)V_M-\frac12V_M^2\right](1+\lambda V_M)}.$$

This equals $R_c$ if the square bracket equals $(V_M-u)(V_{DD}-V_T-\tfrac12V_M)$. Subtracting that product from the bracket leaves

$$u\left(V_{DD}-V_T-\tfrac32V_M\right)=u\left(\tfrac14V_{DD}-V_T\right).$$

It vanishes because $V_T=V_{DD}/4$ here. Other thresholds separate the two limits. Chain simulations at 1% above and below $R_{gd}$ gave correct and wrong bits respectively, for both input states.

**Q:** A memory latch is also made of inverters. Does it enjoy the same protection?

**A:** It has less. In a chain, the driver of the damaged node receives a clean input. In a latch, the degraded level $A$ returns through the other inverter as $f(A)$ and can weaken its own driver. A stored high level requires

$$R=\frac{A}{I(V_{DD}-f(A),V_{DD}-A)-I(f(A),A)}$$

for some $A>V_M$. The smallest value of the right-hand side is the latch limit. The denominator is at most $I(V_{DD},V_{DD}-A)$, which is no larger than $I(V_{DD},V_M)$, while $A>V_M$. The right-hand side therefore exceeds $R_c$. It diverges as $A$ approaches either $V_M$ or $V_{DD}$, so its minimum lies between them and is also above $R_c$.

For the matched latch the limit is 2.01 kΩ. Starting from a stored high bit, a simulated latch kept it at 1% above this resistance and lost it at 1% below. A path of 1.7 kΩ would thus be tolerated by the chain but would erase a high bit stored on the damaged node of the latch. A low bit there puts no voltage across the path and is kept. This is a latch at rest; reading, writing and deliberately unequal transistors need their own analysis.

A dynamic node with no active driver has no settled protection at all. Through 12.9 kΩ, a 5.0 fF node discharges with $RC=65$ ps and reaches half the supply after $RC\ln2=45$ ps.

**Q:** For the static chain, then, the breakdown is harmless?

**A:** The settled bit is correct, but there are costs. The path draws $1.662/12.9=0.129$ mA while the node is high, or 232 μW from the supply. The distance from the high level to $V_M$ shrinks from 0.900 to 0.762 V, leaving less room for other disturbances.

Timing changes too. For a sudden falling step at the driver's input, node capacitance $C$ charges according to

$$C\frac{dV}{dt}=I(V_{DD},V_{DD}-V)-\frac VR,$$

so the time to reach $V_M$ is

$$t=C\int_0^{V_M}\frac{dV}{I(V_{DD},V_{DD}-V)-V/R}.$$

With $C=5.0$ fF it rises from 6.17 to 6.51 ps. Near $R_c$ the change is severe. The final level $V_H$ then lies just above $V_M$, and the denominator near the end is approximately $g(V_H-V)$, where

$$g=\frac1R-\frac{d}{dV}I(V_{DD},V_{DD}-V)$$

is evaluated near $V_M$. Integration gives

$$t\simeq\text{constant}+\frac Cg\ln\frac1{V_H-V_M}.$$

At $R=1.05R_c$ the time is already 17.5 ps. A circuit can have the correct final bit and still miss its clock edge.

Across all six stages, the healthy delay is 65.7 ps. With the 12.9 kΩ path it becomes 67.9 ps when the damaged node rises and 63.8 ps when it falls. The falling transition is faster because the node starts lower and the leak helps to discharge it.

**Q:** Could the same breakdown kill one circuit and spare another?

**A:** Yes. Keep the path and all other transistors fixed, and narrow just the driving pMOS. Its current is proportional to width, so in this ideal model the minimum width is $1.50/9.11=0.165$ μm. In the simulated chain, a driver 1% wider than this preserved the bit and one 1% narrower lost it. Your belief is right for a sufficiently weak driver.

Time matters as well, since a path can grow. Suppose, as a model, that its conductance grows as $e^{t/\tau}$, slowly compared with switching. Starting from $R_0$, the chain fails when $R_0e^{-t/\tau}=R_c$, hence

$$t_{\rm fail}=\tau\ln\frac{R_0}{R_c}.$$

If the first detected leakage is 1.0 μA at 1.8 V, then $R_0=1.80$ MΩ and $t_{\rm fail}=7.15\tau$. The latch limit is reached at $6.80\tau$. Once the path has reached 12.9 kΩ, the chain has $\tau\ln9.11=2.2\tau$ left. Doubling $R_c$ shortens either time by $\tau\ln2=0.69\tau$: a small part of the time from first detection, but a large part of the last $2.2\tau$. Both times are directly proportional to $\tau$, which this circuit model cannot predict.

**Q:** How much of this survives in real transistors?

**A:** The parameters are rough typical values for SiO$_2$ logic with 0.18 μm channels. The electrical oxide thickness is 4.0 nm, giving 4.5 MV/cm when the supply is divided by it. The exactly matched inverter is a simplification. Velocity saturation breaks the square law: with a saturation velocity of $8\times10^6$ cm/s, the chain limit rises from 1.42 to 1.94 kΩ. At 398 K, taking mobility proportional to $T^{-1.5}$ and a threshold falling by 1 mV/K, it is 1.95 kΩ. A 30% loss of the victim's nMOS drive gives 1.52 kΩ. All three together give 2.69 kΩ for the chain and 3.81 kΩ for the latch, still below the assumed 12.9 kΩ. These values are somewhat optimistic: series resistance is omitted, and even with velocity saturation the model pMOS delivers about 350 μA/μm at full bias, more than the 250–300 μA/μm typical of such processes. A weaker driver raises the limits roughly in inverse proportion to its current. The narrowest driver with which the chain tolerates that path widens in proportion to the chain limit, from 0.165 to 0.31 μm. These corrected limits are for an nMOS path from gate to source. The more mobile nMOS reaches velocity saturation at a lower field and then drives less current than the pMOS, so a pMOS path from gate to supply has a higher limit: 2.92 kΩ for the chain with velocity saturation alone, and 3.42 kΩ for the chain and 4.72 kΩ for the latch with all three effects, the 30% loss then falling on the victim's pMOS. Paths from gate to drain, or into the middle of the channel, need their own calculation. The neglected currents are much smaller than the path's 129 μA: tens to a few hundred nanoamperes of subthreshold current in the hot victim pMOS, depending on how much the drain voltage lowers its threshold, and roughly $10^{-15}$ to $10^{-14}$ A of tunnelling through intact oxide.

These estimates do not qualify a product. A path that grows to a few kilohms can cross the limits, and supply droop, transistor variation, noise or a second breakdown can use up the margin sooner.

**Q:** So when I find the first breakdown, what should I ask before declaring the circuit dead?

**A:** Ask which node the path loads, what current it takes at the damaged stage's own switching voltage, and what drives that node. For a static chain with a path from gate to source, compare the leakage with the driver's current there; a path from gate to drain requires solving for both nodes. Then check the delay against the clock, the extra power against its budget, and the rate of growth against the required life. For a latch, include the feedback. The broken oxide is permanent damage to a transistor; these comparisons, made with allowance for noise and transistor variation, indicate whether it is also a failure of the circuit.

## Computed values

```
supply 1.80 V, threshold 0.45 V, lambda 0.10 1/V
oxide: electrical 4.0 nm, physical 3.3 nm
supply / electrical thickness 4.50 MV/cm
channel length 0.18 um
widths: nMOS 0.50 um, pMOS 1.50 um
mobility: n 300, p 100 cm2/Vs
oxide capacitance 0.863 uF/cm2
gain factor k 0.719 mA/V2
node capacitance 5.0 fF
switching voltage VM 0.900 V
driver current at VM 0.635 mA
chain limit, gate-source path 1.417 kOhm
chain limit, gate-drain path 1.417 kOhm
driver output at gate-drain limit 1.394 V
latch limit, gate-source path 2.005 kOhm
one-stage full restoration above 3.547 kOhm
V^4 path: limit extrapolated to supply 10.16 mA
ohmic path: limit extrapolated to supply 1.27 mA
example path h/(2e^2) 12.906 kOhm
path resistance / chain limit 9.11
path resistance / latch limit 6.44
degraded high level 1.6622 V, drop 137.8 mV
driver on-resistance 1.030 kOhm
drop from linear divider 133.0 mV
high level minus VM: 0.762 V (healthy 0.900 V)
victim output 0.000 uV (simulated)
static path current 128.8 uA
static supply power 231.8 uW
narrowest tolerant pMOS driver 0.165 um
node rise to VM: healthy 6.17 ps
node rise to VM: example path 6.51 ps
node rise to VM: R = 1.05 limit 17.45 ps
six-stage delay: healthy 65.72 ps
six-stage delay: leaky node rising 67.93 ps
six-stage delay: leaky node falling 63.77 ps
growth starts at 1.0 uA, 1.80 MOhm
time to chain failure 7.147 tau (formula)
time to chain failure 7.148 tau (simulated)
time to latch failure 6.800 tau (formula)
chain limit with velocity saturation 1.944 kOhm
chain limit at 398 K 1.953 kOhm
chain limit, victim drive -30% 1.521 kOhm
chain limit, all three effects 2.694 kOhm
latch limit, all three effects 3.807 kOhm
high level, hot and velocity-saturated 1.600 V
intact-oxide tunnelling current 2.5e-15 A
victim pMOS subthreshold current, hot 9.44 nA
```
